# Metastable Phase-Boundary Extensions at Binary Invariants and Ternary Tie-Triangle Corners: test program

```python
# RESULT UNDER TEST
# Binary T-x diagram: at a three-phase invariant every metastable extension
# of a phase boundary enters a two-phase field. For x1 < x2 < x3 the kinks are
#   dx1(13)/dT - dx1(12)/dT =  dS / (g1'' (x2-x1))
#   dx3(13)/dT - dx3(23)/dT = -dS / (g3'' (x3-x2))
# with dS the entropy of forming one mole of phase 2 from phases 1 and 3.
# Ternary isothermal section: at the tie-triangle corner of phase alpha, with
# a, b the vectors to the beta and gamma corners and H the Hessian of alpha,
# both extensions lie outside the triangle if a.H.b > 0, inside if a.H.b < 0.
# Binary energies are in J/mol; ternary energies are in units of RT.
import numpy as np
from scipy.constants import R
from scipy.optimize import brentq, linprog, root

# ---------------------------------------------------------------- binary
# A phase is (entropy of fusion, melting point of A, melting point of B).
LIQUID = (0.0, 0.0, 0.0)


def g_bin(x, T, ph):
    s, ta, tb = ph
    ideal = R * T * (x * np.log(x) + (1 - x) * np.log(1 - x))
    return ideal + s * ((1 - x) * (T - ta) + x * (T - tb))


def g_bin_slope(x, T, ph):
    s, ta, tb = ph
    return R * T * np.log(x / (1 - x)) + s * (ta - tb)


def line_of(x, T, ph):
    """Slope and intercept of the tangent, divided by RT."""
    k = g_bin_slope(x, T, ph)
    return np.array([k, g_bin(x, T, ph) - x * k]) / (R * T)


def common_tangent(p, q, T, guess):
    def mismatch(v):
        return line_of(v[0], T, p) - line_of(v[1], T, q)
    sol = root(mismatch, guess, tol=1e-12)
    assert np.max(np.abs(mismatch(sol.x))) < 1e-9
    return sol.x


def invariant(phases, guess):
    def mismatch(v):
        lines = [line_of(v[i], 1000 * v[3], phases[i]) for i in range(3)]
        return np.concatenate([lines[0] - lines[1], lines[1] - lines[2]])
    sol = root(mismatch, guess, tol=1e-12)
    assert np.max(np.abs(mismatch(sol.x))) < 1e-9
    return sol.x[:3], 1000 * sol.x[3]


def stable_binary(x, T, phases):
    """Phases present, from minimizing the total free energy on a grid."""
    grid = np.linspace(0.0005, 0.9995, 1999)
    cost = np.concatenate([g_bin(grid, T, p) for p in phases]) / (R * T)
    rows = np.vstack([np.ones(3 * grid.size), np.tile(grid, 3)])
    res = linprog(cost, A_eq=rows, b_eq=[1.0, x], method="highs")
    assert res.status == 0
    amount = res.x.reshape(3, -1).sum(axis=1)
    return tuple(i for i in range(3) if amount[i] > 1e-3)


def study_binary(title, names, phases, guess):
    xs, T0 = invariant(phases, guess)
    assert xs[0] < xs[1] < xs[2]
    ent = [-(g_bin(xs[i], T0 + 1, phases[i])
             - g_bin(xs[i], T0 - 1, phases[i])) / 2 for i in range(3)]
    f3 = (xs[1] - xs[0]) / (xs[2] - xs[0])
    dS = ent[1] - (1 - f3) * ent[0] - f3 * ent[2]

    def pair(i, j, T):
        return common_tangent(phases[i], phases[j], T, [xs[i], xs[j]])

    def rate(i, j):
        return (pair(i, j, T0 + 0.2) - pair(i, j, T0 - 0.2)) / 0.4

    r12, r13, r23 = rate(0, 1), rate(0, 2), rate(1, 2)
    kink1, kink3 = r13[0] - r12[0], r13[1] - r23[1]

    def curvature(i):
        h = 1e-4
        return (g_bin_slope(xs[i] + h, T0, phases[i])
                - g_bin_slope(xs[i] - h, T0, phases[i])) / (2 * h)

    law1 = dS / (curvature(0) * (xs[1] - xs[0]))
    law3 = -dS / (curvature(2) * (xs[2] - xs[1]))
    assert abs(kink1 / law1 - 1) < 1e-3
    assert abs(kink3 / law3 - 1) < 1e-3

    side = np.sign(dS)            # side of T0 on which phase 2 is stable
    Ta, Tb = T0 + 10 * side, T0 - 10 * side
    a12, a13, a23 = pair(0, 1, Ta), pair(0, 2, Ta), pair(1, 2, Ta)
    b12, b13, b23 = pair(0, 1, Tb), pair(0, 2, Tb), pair(1, 2, Tb)
    assert stable_binary((a12[1] + a23[0]) / 2, Ta, phases) == (1,)
    for x in (b12[0], b12[1], b23[0], b23[1]):
        assert stable_binary(x, Tb, phases) == (0, 2)
    assert stable_binary(a13[0], Ta, phases) == (0, 1)
    assert stable_binary(a13[1], Ta, phases) == (1, 2)
    assert b12[0] > b13[0] and a13[0] > a12[0]
    assert b23[1] < b13[1] and a13[1] < a23[1]

    print(f"{title}: phases 1,2,3 = {', '.join(names)}")
    print(f"  invariant temperature = {T0:.2f} K")
    print("  x_B of phases 1,2,3 =", " ".join(f"{x:.4f}" for x in xs))
    print(f"  reaction entropy dS = {dS:.3f} J/(mol K)")
    print(f"  g1'', g3'' = {curvature(0):.0f}, {curvature(2):.0f} J/mol")
    print(f"  kink phase 1: tangents {kink1:.4e}, law {law1:.4e} 1/K")
    print(f"  kink phase 3: tangents {kink3:.4e}, law {law3:.4e} 1/K")
    print(f"  at {Tb:.2f} K, stable 1+3 limits: x_B = "
          f"{b13[0]:.4f}, {b13[1]:.4f}")
    print("    extended 12 and 23 boundaries: x_B =",
          " ".join(f"{x:.4f}" for x in (*b12, *b23)))
    print(f"  at {Ta:.2f} K, stable 12 and 23 boundaries: x_B =",
          " ".join(f"{x:.4f}" for x in (*a12, *a23)))
    print(f"    extended 13 boundaries: x_B = {a13[0]:.4f}, {a13[1]:.4f}")


print("BINARY: ideal solutions, 10 J/(mol K) entropy of fusion")
ALPHA_E, BETA_E = (10.0, 1000.0, 400.0), (10.0, 300.0, 900.0)
ALPHA_P, BETA_P = (10.0, 1200.0, 300.0), (10.0, 900.0, 600.0)
print("melting points (A, B) in K, metastable ones included:")
print(f"  eutectic alpha {ALPHA_E[1:]}, beta {BETA_E[1:]}")
print(f"  peritectic alpha {ALPHA_P[1:]}, beta {BETA_P[1:]}")
study_binary("EUTECTIC", ("alpha", "liquid", "beta"),
             (ALPHA_E, LIQUID, BETA_E), [0.34, 0.59, 0.79, 0.725])
study_binary("PERITECTIC", ("alpha", "beta", "liquid"),
             (ALPHA_P, BETA_P, LIQUID), [0.37, 0.61, 0.73, 0.695])

# --------------------------------------------------------------- ternary
# Composition u = (x_B, x_C). A phase is (corner composition, w): a regular
# solution with B-C interaction w whose end-member energies make it touch
# the plane g = 0 at its corner, so that three phases coexist there.
SWAP = np.array([[0.0, 1.0], [1.0, 0.0]])


def mixing(u, w):
    x = np.array([1 - u.sum(), u[0], u[1]])
    return x @ np.log(x) + w * u[0] * u[1]


def mixing_slope(u, w):
    return np.log(u / (1 - u.sum())) + w * u[::-1]


def hessian(u, w):
    return np.diag(1 / u) + 1 / (1 - u.sum()) + w * SWAP


def energy(u, ph):
    c, w = ph
    return mixing(u, w) - mixing(c, w) - mixing_slope(c, w) @ (u - c)


def touch(ph, p):
    """Contact point and intercept of the tangent plane of slope p."""
    c, w = ph
    u = c.copy()
    value = energy(u, ph) - p @ u
    for _ in range(200):
        grad = mixing_slope(u, w) - mixing_slope(c, w) - p
        step = -np.linalg.solve(hessian(u, w), grad)
        if np.max(np.abs(step)) < 1e-13:
            break
        t = 1.0
        while t > 1e-12:
            new = u + t * step
            if new.min() > 0 and new.sum() < 1:
                trial = energy(new, ph) - p @ new
                if trial <= value + 1e-14:
                    u, value = new, trial
                    break
            t /= 2
    return u, value


def boundary_point(ph, partner, other, distance):
    """Point of the ph/partner boundary; distance > 0 is the extension."""
    chord, third = partner[0] - ph[0], other[0] - ph[0]
    normal = np.array([-chord[1], chord[0]])
    normal = normal * np.sign(third @ normal)
    shift = np.linalg.norm(np.linalg.solve(hessian(*ph), normal))
    base = distance * normal / shift
    along = chord / np.linalg.norm(chord)

    def difference(q):
        p = base + q * along
        return touch(ph, p)[1] - touch(partner, p)[1]

    p = base + brentq(difference, -0.2, 0.2, xtol=1e-14) * along
    return touch(ph, p)[0], p


N = 20
COARSE = np.array([[i, j] for i in range(1, N) for j in range(1, N - i)]) / N


def stable_ternary(u, phases):
    """Phases present, from minimizing the total free energy: a linear
    program over compositions, refined until no phase lies below the plane."""
    points = [v for _ in phases for v in COARSE]
    owner = [k for k in range(3) for _ in COARSE]
    cost = [energy(v, ph) for ph in phases for v in COARSE]
    target = [1 - u.sum(), u[0], u[1]]
    opts = {"primal_feasibility_tolerance": 1e-10,
            "dual_feasibility_tolerance": 1e-10}
    for _ in range(100):
        pts = np.array(points)
        rows = np.vstack([1 - pts.sum(axis=1), pts.T])
        res = linprog(cost, A_eq=rows, b_eq=target, method="highs",
                      options=opts)
        assert res.status == 0
        mu = res.eqlin.marginals
        worst = 0.0
        for k, ph in enumerate(phases):
            v, value = touch(ph, mu[1:] - mu[0])
            gap = value - mu[0]
            worst = min(worst, gap)
            if gap < -1e-9:
                points.append(v)
                owner.append(k)
                cost.append(energy(v, ph))
        if worst > -1e-9:
            break
    assert worst > -1e-7
    amount = np.bincount(np.array(owner[:len(res.x)]), weights=res.x,
                         minlength=3)
    return tuple(k for k in range(3) if amount[k] > 1e-5)


def angle(v, w, metric):
    c = v @ metric @ w / np.sqrt((v @ metric @ v) * (w @ metric @ w))
    return np.degrees(np.arccos(np.clip(c, -1, 1)))


def check_corner(phases, distance):
    """Test both extensions at the corner of phases[0]."""
    al, be, ga = phases
    a, b, H = be[0] - al[0], ga[0] - al[0], hessian(*al)
    form = a @ H @ b
    found, ends, tangents = [], [], []
    for partner, other, k in ((be, ga, 2), (ga, be, 1)):
        h = 1e-4
        plus = boundary_point(al, partner, other, h)[0]
        minus = boundary_point(al, partner, other, -h)[0]
        t = (plus - minus) / (2 * h)
        assert abs(angle(t, partner[0] - al[0], H) - 90) < 0.01
        end, p = boundary_point(al, partner, other, distance)
        assert touch(other, p)[1] < touch(al, p)[1]
        present = stable_ternary(end, phases)
        assert present == ((0, k) if form > 0 else (0, 1, 2))
        found.append(present)
        ends.append(end)
        tangents.append(t)
    # the single-phase field is the wedge opposite to the two extensions
    opening = angle(-tangents[0], -tangents[1], H)
    assert abs(opening + angle(a, b, H) - 180) < 0.02
    unit = [t / np.linalg.norm(t) for t in tangents]
    middle = -(unit[0] + unit[1])
    middle = middle / np.linalg.norm(middle)
    assert stable_ternary(al[0] + distance * middle, phases) == (0,)
    return form, found, ends, tangents


W = 1.5
for w in (W, -W):
    for v in COARSE:
        assert np.linalg.eigvalsh(hessian(v, w)).min() > 0

corner = [np.array(c) for c in ([0.18, 0.12], [0.70, 0.10], [0.10, 0.75])]
labels = ("alpha", "beta", "gamma")
PAPER = np.array([[1.0, 0.5], [0.5, 1.0]])   # metric of equilateral triangle
print("TERNARY: energies in RT; beta and gamma are ideal solutions")
for name, c in zip(labels, corner):
    print(f"  {name} corner: x_A, x_B, x_C = "
          f"{1 - c.sum():.2f}, {c[0]:.2f}, {c[1]:.2f}")
va, vb = corner[1] - corner[0], corner[2] - corner[0]
print(f"  triangle angle at alpha on paper = {angle(va, vb, PAPER):.2f} deg")
forms = []
STEP = 0.005
print(f"  nominal extension length in (x_B, x_C) = {STEP}")
for w in (W, -W):
    phases = [(corner[0], w), (corner[1], 0.0), (corner[2], 0.0)]
    form, found, ends, tang = check_corner(phases, STEP)
    forms.append(form)
    H = hessian(corner[0], w)
    print(f"interaction w = {w:+.1f} RT in alpha")
    print(f"  H_BB, H_BC, H_CC = {H[0, 0]:.4f}, {H[0, 1]:.4f}, "
          f"{H[1, 1]:.4f} RT")
    print(f"  a.H.b = {form:+.4f} RT, H-angle theta = "
          f"{angle(va, vb, H):.2f} deg")
    print(f"  alpha field angle on paper = "
          f"{angle(tang[0], tang[1], PAPER):.2f} deg")
    for partner, present, end in zip(labels[1:], found, ends):
        print(f"  alpha/{partner} extension at x_B, x_C = {end[0]:.5f}, "
              f"{end[1]:.5f}: {'+'.join(labels[k] for k in present)}")
assert forms[0] > 0 > forms[1]
w_switch = W - forms[0] * 2 * W / (forms[0] - forms[1])
assert abs(va @ hessian(corner[0], w_switch) @ vb) < 1e-10
print(f"switching value of w (a.H.b = 0) = {w_switch:+.4f} RT")

# random triangles, all three phases with interactions
rng = np.random.default_rng(7)
count = {1: 0, -1: 0}
for _ in range(20000):
    if min(count.values()) == 5:
        break
    comp = rng.dirichlet([1.5, 1.5, 1.5], size=3)
    if comp.min() < 0.08:
        continue
    phases = [(c[1:].copy(), rng.uniform(-W, W)) for c in comp]
    a, b = phases[1][0] - phases[0][0], phases[2][0] - phases[0][0]
    if min(np.linalg.norm(v) for v in (a, b, a - b)) < 0.25:
        continue
    cosine = np.cos(np.radians(angle(a, b, hessian(*phases[0]))))
    kind = 1 if cosine > 0 else -1
    if not 0.2 < abs(cosine) < 0.9 or count[kind] == 5:
        continue
    check_corner(phases, 0.002)
    count[kind] += 1
assert count == {1: 5, -1: 5}
print(f"random triangles passed: {count[1]} outside, {count[-1]} inside")
print("success")
```

Printed output:

```
BINARY: ideal solutions, 10 J/(mol K) entropy of fusion
melting points (A, B) in K, metastable ones included:
  eutectic alpha (1000.0, 400.0), beta (300.0, 900.0)
  peritectic alpha (1200.0, 300.0), beta (900.0, 600.0)
EUTECTIC: phases 1,2,3 = alpha, liquid, beta
  invariant temperature = 720.12 K
  x_B of phases 1,2,3 = 0.3457 0.5900 0.7967
  reaction entropy dS = 10.897 J/(mol K)
  g1'', g3'' = 26472, 36971 J/mol
  kink phase 1: tangents 1.6848e-03, law 1.6848e-03 1/K
  kink phase 3: tangents -1.4256e-03, law -1.4256e-03 1/K
  at 710.12 K, stable 1+3 limits: x_B = 0.3426, 0.7991
    extended 12 and 23 boundaries: x_B = 0.3596 0.6081 0.5690 0.7848
  at 730.12 K, stable 12 and 23 boundaries: x_B = 0.3319 0.5717 0.6112 0.8086
    extended 13 boundaries: x_B = 0.3486, 0.7944
PERITECTIC: phases 1,2,3 = alpha, beta, liquid
  invariant temperature = 694.62 K
  x_B of phases 1,2,3 = 0.3730 0.6270 0.7386
  reaction entropy dS = -6.450 J/(mol K)
  g1'', g3'' = 24695, 29916 J/mol
  kink phase 1: tangents -1.0282e-03, law -1.0282e-03 1/K
  kink phase 3: tangents 1.9317e-03, law 1.9317e-03 1/K
  at 704.62 K, stable 1+3 limits: x_B = 0.3645, 0.7272
    extended 12 and 23 boundaries: x_B = 0.3747 0.6253 0.5919 0.7076
  at 684.62 K, stable 12 and 23 boundaries: x_B = 0.3712 0.6288 0.6628 0.7690
    extended 13 boundaries: x_B = 0.3816, 0.7499
TERNARY: energies in RT; beta and gamma are ideal solutions
  alpha corner: x_A, x_B, x_C = 0.70, 0.18, 0.12
  beta corner: x_A, x_B, x_C = 0.20, 0.70, 0.10
  gamma corner: x_A, x_B, x_C = 0.15, 0.10, 0.75
  triangle angle at alpha on paper = 68.64 deg
  nominal extension length in (x_B, x_C) = 0.005
interaction w = +1.5 RT in alpha
  H_BB, H_BC, H_CC = 6.9841, 2.9286, 9.7619 RT
  a.H.b = +0.5505 RT, H-angle theta = 77.66 deg
  alpha field angle on paper = 93.49 deg
  alpha/beta extension at x_B, x_C = 0.17824, 0.12477: alpha+gamma
  alpha/gamma extension at x_B, x_C = 0.18494, 0.11893: alpha+beta
interaction w = -1.5 RT in alpha
  H_BB, H_BC, H_CC = 6.9841, -0.0714, 9.7619 RT
  a.H.b = -0.4371 RT, H-angle theta = 99.22 deg
  alpha field angle on paper = 52.30 deg
  alpha/beta extension at x_B, x_C = 0.18032, 0.12508: alpha+beta+gamma
  alpha/gamma extension at x_B, x_C = 0.18503, 0.12049: alpha+beta+gamma
switching value of w (a.H.b = 0) = -0.1724 RT
random triangles passed: 5 outside, 5 inside
success
```
